# Conservative finite volumes for terrace diffusion with unequal step attachment: test program

```python
"""Steady diffusion on a terrace between two steps, solved by finite volumes.

Result under test: for D c'' - c/tau + F = 0 with edge fluxes k (c - c_eq),
the discrete solution obeys deposition = desorption + two step fluxes on every
grid, with a relative imbalance below (8 lam^2 + 30) N eps, and its fluxes
converge with second order to the closed solution.
D: diffusivity, tau: residence time, F: deposition flux, c_eq: equilibrium
density, L: terrace width, lam = L/sqrt(D tau), N: cells, eps: unit roundoff.
foot: edge x=0 below the rising step; brink: edge x=L above the descending one.
u = c - c_eq is the excess density.
"""
import math
from types import SimpleNamespace
import numpy as np
import mpmath as mp
from scipy import constants as sc
from scipy.integrate import solve_bvp
from scipy.linalg import solve_banded

EPS = 2.0**-53


def edge_conductance(k, h, D):
    """Edge reaction in series with diffusion across half a cell."""
    return 2 * D / h if math.isinf(k) else k / (1 + k * h / (2 * D))


def balance_error(r, u):
    """Relative imbalance of the net source against all sinks."""
    terms = [r.s] * r.N + [-r.g * v for v in u]
    terms += [-r.Kf * u[0], -r.Kb * u[-1]]
    return abs(math.fsum(terms)) / abs(r.s * r.N)


def solve_terrace(D, tau, F, c_eq, kf, kb, L, N):
    """Tridiagonal elimination that never subtracts."""
    h = L / N
    K, g, s = D / h, h / tau, h * (F - c_eq / tau)
    Kf, Kb = edge_conductance(kf, h, D), edge_conductance(kb, h, D)
    e, q = [g + Kf], [s]
    for i in range(N - 1):
        d = e[i] + K
        e.append(g + e[i] * K / d)
        q.append(s + q[i] * K / d)
    u = [0.0] * N
    u[-1] = q[-1] / (e[-1] + Kb)
    for i in range(N - 2, -1, -1):
        u[i] = (q[i] + K * u[i + 1]) / (e[i] + K)
    r = SimpleNamespace(N=N, h=h, K=K, g=g, s=s, Kf=Kf, Kb=Kb, u=u,
                        Jf=Kf * u[0], Jb=Kb * u[-1])
    r.error = balance_error(r, u)
    r.bound = (8 * L * L / (D * tau) + 30) * N * EPS
    return r


def ordinary_elimination(r):
    """Library banded solver acting on the assembled diagonal."""
    bands = np.zeros((3, r.N))
    bands[0, 1:] = -r.K
    bands[2, :-1] = -r.K
    bands[1] = 2 * r.K + r.g
    bands[1, 0] = r.K + r.g + r.Kf
    bands[1, -1] = r.K + r.g + r.Kb
    return solve_banded((1, 1), bands, np.full(r.N, r.s))


def closed_solution(lam, a, b):
    """Scaled profile coefficients A, B and scaled fluxes at foot and brink."""
    C, S, Cm1 = math.cosh(lam), math.sinh(lam), 2 * math.sinh(lam / 2)**2
    M = (a + b) * C + (1 + a * b) * S
    A = -(a * (C + b * S) + b) / M
    jf = a * (S + b * Cm1) / M
    jb = b * (S + a * Cm1) / M
    return A, jf, jf, jb


# Closed solution against an independent boundary-value solver.
for lam, a, b in [(1.5, 5.0, 0.3), (0.4, 0.2, 8.0), (4.0, 2.0, 1.0)]:
    z = np.linspace(0, lam, 101)
    sol = solve_bvp(lambda x, y: np.vstack((y[1], y[0] - 1)),
                    lambda y0, y1: np.array([y0[1] - a * y0[0],
                                             y1[1] + b * y1[0]]),
                    z, np.zeros((2, z.size)), tol=1e-9, max_nodes=20000)
    assert sol.success
    A, B, jf, jb = closed_solution(lam, a, b)
    assert abs(sol.sol(0)[1] - jf) < 1e-7
    assert abs(-sol.sol(lam)[1] - jb) < 1e-7
    profile = 1 + A * np.cosh(z) + B * np.sinh(z)
    assert np.max(np.abs(profile - sol.sol(z)[0])) < 1e-7

# Second-order convergence, including a perfect and a blocked edge.
order_ratios = []
for a, b in [(5.0, 0.3), (math.inf, 0.0)]:
    ref = closed_solution(1.5, min(a, 1e13), b)
    runs = [solve_terrace(1, 1, 1, 0, a, b, 1.5, n) for n in (40, 80, 160)]
    errors = [abs(r.Jf - ref[2]) for r in runs]
    order_ratios += [errors[0] / errors[1], errors[1] / errors[2]]
    if b > 0:
        errors = [abs(r.Jb - ref[3]) for r in runs]
        order_ratios += [errors[0] / errors[1], errors[1] / errors[2]]
assert all(abs(x - 4) < 0.15 for x in order_ratios)

# Using the cell-centre density as the edge density breaks the balance.
naive = []
for n in (400, 800):
    r = solve_terrace(1, 1, 1, 0, 5.0, 0.3, 1.5, n)
    total = math.fsum(r.g * v for v in r.u) + 5.0 * r.u[0] + 0.3 * r.u[-1]
    naive.append(abs(total - 1.5) / 1.5)
assert abs(naive[0] / naive[1] - 2) < 0.05

# Balance bound for random growth and evaporation cases on random grids.
rng = np.random.default_rng(4)
worst_fraction = 0.0
for trial in range(80):
    lam = 10**rng.uniform(-3, 1)
    kf, kb = 10**rng.uniform(-6, 4, 2)
    F = 2.0 if trial % 2 else 0.3
    r = solve_terrace(1, 1 / lam**2, F, 1 / lam**2, kf, kb, 1.0,
                      int(rng.integers(2, 1500)))
    worst_fraction = max(worst_fraction, r.error / r.bound)
assert worst_fraction < 1

# Componentwise accuracy against a dense solution with 50 digits.
r = solve_terrace(1, 1e6, 1, 0, 1e-7, 3e-7, 1.0, 40)
mp.mp.dps = 50
matrix = mp.matrix(r.N, r.N)
for i in range(r.N):
    matrix[i, i] = mp.mpf(r.g)
for i in range(r.N - 1):
    for p, m in ((i, i + 1), (i + 1, i)):
        matrix[p, p] += mp.mpf(r.K)
        matrix[p, m] -= mp.mpf(r.K)
matrix[0, 0] += mp.mpf(r.Kf)
matrix[r.N - 1, r.N - 1] += mp.mpf(r.Kb)
precise = mp.lu_solve(matrix, mp.matrix([mp.mpf(r.s)] * r.N))
component_error = max(float(abs(mp.mpf(r.u[i]) / precise[i] - 1))
                      for i in range(r.N))
component_bound = (8e-6 + 28) * r.N * EPS
assert component_error < component_bound

# A nearly singular case separates the two ways of eliminating.
hard = solve_terrace(1, 1e6, 1, 0, 1e-7, 3e-7, 1.0, 2000)
hard_ordinary = balance_error(hard, ordinary_elimination(hard))
assert hard.error < hard.bound
assert hard_ordinary > 1e3 * hard.error

# Worked example: NaCl molecules on NaCl(001); lengths in nm, energies in eV.
T, L, N = 700.0, 100.0, 400
lattice, attempt = 0.564, 1e13
E_des, E_dif, E_brink = 1.0, 0.3, 0.25
P_eq, P_in = 1e-6, 2e-6
kT = sc.k * T / sc.e
mass = 58.44 * sc.atomic_mass
hop, height, area = lattice / math.sqrt(2), lattice / 2, lattice**2 / 2


def impingement(torr):
    """Hertz-Knudsen flux in nm^-2 s^-1."""
    return torr * sc.torr / math.sqrt(2 * math.pi * mass * sc.k * T) * 1e-18


F, F_eq = impingement(P_in), impingement(P_eq)
D = attempt * hop**2 * math.exp(-E_dif / kT) / 4


def example(barrier=E_brink, desorption=E_des, cells=N):
    tau = math.exp(desorption / kT) / attempt
    kf = D / hop
    kb = kf * math.exp(-barrier / kT)
    run = solve_terrace(D, tau, F, F_eq * tau, kf, kb, L, cells)
    run.tau, run.c_eq, run.kf, run.kb = tau, F_eq * tau, kf, kb
    return run


x = example()
ell = math.sqrt(D * x.tau)
a, b = x.kf * ell / D, x.kb * ell / D
scale = D * (F * x.tau - x.c_eq) / ell
exact = closed_solution(L / ell, a, b)
Jf_exact, Jb_exact = scale * exact[2], scale * exact[3]
half = example(cells=N // 2)
shift = max(abs(half.Jf / x.Jf - 1), abs(half.Jb / x.Jb - 1))
assert shift < 1e-3
assert abs(x.Jf / Jf_exact - 1) < 1e-3 and abs(x.Jb / Jb_exact - 1) < 1e-3

density = [x.c_eq + v for v in x.u]
desorbed = math.fsum(x.h * c / x.tau for c in density)
full_error = abs(math.fsum([x.h * F] * N + [-x.h * c / x.tau for c in density]
                           + [-x.Jf, -x.Jb])) / (F * L)
assert x.error < x.bound and full_error < x.bound + 10 * EPS
ordinary_error = balance_error(x, ordinary_elimination(x))
naive_total = desorbed + x.kf * x.u[0] + x.kb * x.u[-1]
naive_error = naive_total / (F * L) - 1

coarse = example(cells=4)
coarse_flux_error = coarse.Jf / Jf_exact - 1
assert coarse.error < coarse.bound and abs(coarse_flux_error) > 1e-4

barriers = [0.0, 0.25, 0.5]
scan = [example(barrier=E) for E in barriers]
net_supply = (F - F_eq) * L
for low, high in zip(scan, scan[1:]):
    assert high.Jf > low.Jf
    assert high.Jf + high.Jb < low.Jf + low.Jb
    assert sum(high.u) > sum(low.u)

# Sizes of neglected effects and of the uncertainty in the energies.
J_total = x.Jf + x.Jb
speed = area * J_total
peak_index = int(np.argmax(density))
peak = density[peak_index]
layer_time = L / speed
step_energy, kink_energy, dimer_share = 0.25, 0.2, 0.2
driving = kT * math.log(peak / x.c_eq)
nucleus_barrier = 4 * step_energy**2 * area / driving
log_nuclei = (math.log(D * peak / area * L**2 * layer_time)
              - nucleus_barrier / kT) / math.log(10)
peclet = speed * L / D
coverage = peak * area
kink_spacing = hop * (1 + math.exp(kink_energy / kT) / 2)
dimer_change = (1 - dimer_share) + 2 * dimer_share / math.sqrt(2) - 1
shifted = example(desorption=E_des + 0.05)
energy_change = (shifted.Jf + shifted.Jb) / J_total - 1
assert log_nuclei < -2 and peclet < 1e-3 and coverage < 1e-3

print(f"temperature {T:.0f} K, kT {kT:.5f} eV")
print(f"terrace width {L:.0f} nm, cells {N}, cell width {x.h:.3f} nm")
print(f"lattice {lattice:.3f} nm, hop {hop:.4f} nm, step {height:.3f} nm")
print(f"area per NaCl unit {area:.4f} nm^2, attempt rate {attempt:.1e} 1/s")
print(f"desorption {E_des:.2f}, diffusion {E_dif:.2f}, "
      f"brink barrier {E_brink:.2f} eV")
print(f"pressures: equilibrium {P_eq:.1e}, impinging {P_in:.1e} Torr")
print(f"impinging flux F {F:.5f}, equilibrium flux {F_eq:.5f} nm^-2 s^-1")
print(f"diffusivity D {D:.4e} nm^2/s, residence time {x.tau:.4e} s")
print(f"diffusion length {ell:.3f} nm, lambda {L / ell:.4f}")
print(f"k_foot {x.kf:.4e}, k_brink {x.kb:.4e} nm/s")
print(f"D/k_foot {D / x.kf:.4f}, D/k_brink {D / x.kb:.3f} nm")
print(f"scaled coefficients a {a:.3f}, b {b:.4f}")
print(f"equilibrium density {x.c_eq:.4e} nm^-2")
print(f"peak density {peak:.4e} nm^-2 at x = {(peak_index + .5) * x.h:.2f} nm")
print(f"deposition F L {F * L:.5f} nm^-1 s^-1")
print(f"desorption {desorbed:.5f} nm^-1 s^-1")
print(f"foot flux {x.Jf:.5f}, closed form {Jf_exact:.5f} nm^-1 s^-1")
print(f"brink flux {x.Jb:.5f}, closed form {Jb_exact:.5f} nm^-1 s^-1")
print(f"relative imbalance, full balance {full_error:.2e}")
print(f"relative imbalance, excess balance {x.error:.2e}")
print(f"rounding bound for excess balance {x.bound:.2e}")
print(f"ordinary elimination, excess imbalance {ordinary_error:.2e}")
print(f"cell-centre edge reading, imbalance {100 * naive_error:.2f} % of F L")
print(f"largest flux shift, 200 to 400 cells {shift:.2e} (relative)")
print(f"4 cells: excess imbalance {coarse.error:.2e}")
print(f"4 cells: foot flux error {100 * coarse_flux_error:.3f} %")
for E, run in zip(barriers, scan):
    total = run.Jf + run.Jb
    print(f"barrier {E:.2f} eV: foot {run.Jf:.4f}, brink {run.Jb:.4f} "
          f"nm^-1 s^-1, captured {100 * total / net_supply:.2f} % of net")
print(f"step speed {speed:.4f} nm/s, layer time {layer_time:.3f} s")
print(f"growth rate {3600 * speed * height / L:.3f} nm/h")
print(f"hard case, 2000 cells: no subtraction {hard.error:.2e}")
print(f"hard case, 2000 cells: ordinary {hard_ordinary:.2e}")
print(f"hard case, 2000 cells: bound {hard.bound:.2e}")
print(f"50-digit check, 40 cells: error {component_error:.2e}, "
      f"bound {component_bound:.2e}")
print(f"random cases: largest imbalance/bound {worst_fraction:.4f}")
print(f"error ratios on halving h: {min(order_ratios):.4f} "
      f"to {max(order_ratios):.4f}")
print(f"cell-centre reading: ratio on halving h {naive[0] / naive[1]:.4f}")
print(f"assumed step energy {step_energy:.2f} eV/nm, "
      f"kink energy {kink_energy:.2f} eV")
print(f"island barrier at peak density {nucleus_barrier:.3f} eV")
print(f"log10(islands per L^2 per layer time) {log_nuclei:.1f}")
print(f"step motion v L/D {peclet:.2e}, peak coverage {coverage:.2e}")
print(f"mean kink spacing {kink_spacing:.2f} nm")
print(f"vapour dimer pressure share {dimer_share:.2f}: "
      f"supply change {100 * dimer_change:.1f} %")
print(f"desorption energy +0.05 eV: step flux change "
      f"{100 * energy_change:.1f} %")
print("done: every assertion held")
```

It prints:

```
temperature 700 K, kT 0.06032 eV
terrace width 100 nm, cells 400, cell width 0.250 nm
lattice 0.564 nm, hop 0.3988 nm, step 0.282 nm
area per NaCl unit 0.1590 nm^2, attempt rate 1.0e+13 1/s
desorption 1.00, diffusion 0.30, brink barrier 0.25 eV
pressures: equilibrium 1.0e-06, impinging 2.0e-06 Torr
impinging flux F 3.47354, equilibrium flux 1.73677 nm^-2 s^-1
diffusivity D 2.7515e+09 nm^2/s, residence time 1.5837e-06 s
diffusion length 66.012 nm, lambda 1.5149
k_foot 6.8992e+09, k_brink 1.0937e+08 nm/s
D/k_foot 0.3988, D/k_brink 25.159 nm
scaled coefficients a 165.523, b 2.6238
equilibrium density 2.7506e-06 nm^-2
peak density 3.5934e-06 nm^-2 at x = 59.62 nm
deposition F L 347.35437 nm^-1 s^-1
desorption 213.64893 nm^-1 s^-1
foot flux 81.90110, closed form 81.90128 nm^-1 s^-1
brink flux 51.80434, closed form 51.80443 nm^-1 s^-1
relative imbalance, full balance 9.39e-16
relative imbalance, excess balance 1.89e-15
rounding bound for excess balance 2.15e-12
ordinary elimination, excess imbalance 2.57e-12
cell-centre edge reading, imbalance 7.46 % of F L
largest flux shift, 200 to 400 cells 6.71e-06 (relative)
4 cells: excess imbalance 3.07e-17
4 cells: foot flux error -2.175 %
barrier 0.00 eV: foot 73.0424, brink 73.0424 nm^-1 s^-1, captured 84.11 % of net
barrier 0.25 eV: foot 81.9011, brink 51.8043 nm^-1 s^-1, captured 76.99 % of net
barrier 0.50 eV: foot 102.3923, brink 2.6783 nm^-1 s^-1, captured 60.50 % of net
step speed 21.2656 nm/s, layer time 4.702 s
growth rate 215.888 nm/h
hard case, 2000 cells: no subtraction 8.34e-14
hard case, 2000 cells: ordinary 3.17e-04
hard case, 2000 cells: bound 6.66e-12
50-digit check, 40 cells: error 1.50e-15, bound 1.24e-13
random cases: largest imbalance/bound 0.0291
error ratios on halving h: 3.9992 to 3.9999
cell-centre reading: ratio on halving h 2.0000
assumed step energy 0.25 eV/nm, kink energy 0.20 eV
island barrier at peak density 2.466 eV
log10(islands per L^2 per layer time) -8.3
step motion v L/D 7.73e-07, peak coverage 5.72e-07
mean kink spacing 5.89 nm
vapour dimer pressure share 0.20: supply change 8.3 %
desorption energy +0.05 eV: step flux change 14.6 %
done: every assertion held
```
